**Curvature of a multilayer film stack in every stacking order**

For thin films on a thick elastic substrate, the program tests $K=6\sum_i\sigma_ih_i/(M_sh_s^2)$, where $K$ is curvature, $\sigma_i$ and $h_i$ are film stress and thickness, and $M_s$ and $h_s$ are the biaxial modulus and thickness of the substrate. It minimizes the elastic energy numerically for all six orders of three films, with stresses referred either to the flat substrate or to the bent stack on which each film is deposited whole. It asserts that departures from the leading law stay within a first-order bound in the thickness ratio, and that what remains after the next-order formulas stays within a second-order bound. Further assertions cover the exchange of two films, a balanced pair, the stress change in aluminium and its thermal cycling. Symbolic algebra confirms the three-dimensional elastic field and the large-deflection correction for an imposed parabolic shape. In the output, the order of the three films changes the curvature by about 0.2% of the leading value or less on a 725 µm wafer, but by up to about 12% on a 10 µm substrate in the small-deflection limit. For the balanced aluminium/cap pair, whose leading value is zero, order reverses the sign of the small curvature that remains when stresses are referred to the flat substrate. Yielding of aluminium during a later hot step shifts the curvature far more than stacking order does on the 725 µm wafer.

## Check in Python

```python
"""
Result under test: thin films on a thick elastic substrate bend it by
    K = 6 * sum(stress_i * h_i) / (M_sub * h_sub**2)
to leading order in film/substrate thickness, whatever the stacking order.
K: curvature, positive when the film side is concave (tensile films)
stress_i: as-deposited equibiaxial film stress, tension positive
h_i, h_sub: film and substrate thickness
M = E/(1-nu): biaxial modulus; z: height above the substrate midplane
Independent road: numerical minimization of the elastic energy.
"""
from itertools import permutations
import numpy as np
import sympy as sp

NM, UM, MPA, GPA = 1e-9, 1e-6, 1e6, 1e9
PER_KM = 1e3  # converts 1/m to 1/km

# Rough typical values for aluminium metallization on a wafer
M_SUB, H_SUB, NU_SUB, R_WAFER = 180 * GPA, 725 * UM, 0.25, 0.100
FILMS = {  # name: (biaxial modulus, thickness, as-deposited stress)
    "barrier": (400 * GPA, 100 * NM, 600 * MPA),
    "Al": (110 * GPA, 500 * NM, 100 * MPA),
    "cap": (250 * GPA, 50 * NM, -800 * MPA),
}
EXPANSION_MISMATCH = 20e-6  # Al minus wafer, 1/K, rough
FLOW_STRESS = 150 * MPA     # Al film, rough, taken constant
HOT_STEP = 150.0            # K above the starting temperature


def relax(stack, h_sub, deposit_shapes=None):
    """Minimize elastic energy; return midplane strain and K*h_sub.

    Each film is listed from the bottom up. Its deposit shape is the
    (midplane strain, K*h_sub) of the stack on which it was deposited.
    Two Gauss points per layer integrate the quadratic energy exactly.
    """
    shapes = deposit_shapes or [(0.0, 0.0)] * len(stack)
    layers = [(M_SUB, h_sub, 0.0)] + list(stack)
    rows, targets, bottom = [], [], -0.5
    for (modulus, h, stress), (e_dep, k_dep) in zip(
            layers, [(0.0, 0.0)] + list(shapes)):
        t = h / h_sub
        for side in (-1, 1):
            z = bottom + t / 2 + side * t / (2 * np.sqrt(3))
            weight = np.sqrt(modulus / M_SUB * t / 2)
            misfit = stress / modulus - (e_dep - k_dep * z)
            rows.append([weight, -weight * z])
            targets.append(-weight * misfit)
        bottom += t
    return np.linalg.lstsq(np.array(rows), np.array(targets), rcond=None)[0]


def curvature_flat(stack, h_sub=H_SUB):
    """All film stresses referred to the flat substrate."""
    return relax(stack, h_sub)[1] / h_sub


def curvature_history(stack, h_sub=H_SUB):
    """Curvature after each film is added whole to the bent stack."""
    shape, shapes, history = (0.0, 0.0), [], []
    for count in range(1, len(stack) + 1):
        shapes.append(tuple(shape))
        shape = relax(stack[:count], h_sub, shapes)
        history.append(shape[1] / h_sub)
    return np.array(history)


def leading(stack, h_sub=H_SUB):
    return 6 * sum(s * h for _, h, s in stack) / (M_SUB * h_sub**2)


def next_order(stack, h_sub, successive):
    """Extra lever arm plus unloading of the films."""
    height = lever = stiffness = successive_load = force = 0.0
    for modulus, h, stress in stack:
        lever += stress * h * (height + h / 2)
        height += h
        stiffness += modulus * h
        force += stress * h
        successive_load += stress * h * stiffness
    load = successive_load if successive else force * stiffness
    return (12 * lever / (M_SUB * h_sub**3)
            - 24 * load / (M_SUB**2 * h_sub**3))


def closed_balance(stack, h_sub):
    """Curvature from zero net force and zero net moment."""
    a, b, d = M_SUB * h_sub, 0.0, M_SUB * h_sub**3 / 12
    force = moment = 0.0
    low = h_sub / 2
    for modulus, h, stress in stack:
        high, middle = low + h, low + h / 2
        a += modulus * h
        b += modulus * h * middle
        d += modulus * (high**3 - low**3) / 3
        force += stress * h
        moment += stress * h * middle
        low = high
    return (moment - b * force / a) / (d - b**2 / a)


# The assumed strain profile solves three-dimensional elasticity
x, y, z = sp.symbols("x y z", real=True)
E, nu, e0, K, m = sp.symbols("E nu e0 K m", real=True)
in_plane = e0 - K * z + m
disp = [(e0 - K * z) * x, (e0 - K * z) * y,
        K * (x**2 + y**2) / 2
        + sp.integrate(-2 * nu / (1 - nu) * in_plane, z)]
axes = (x, y, z)
strain = sp.Matrix(3, 3, lambda i, j: (sp.diff(disp[i], axes[j])
                                       + sp.diff(disp[j], axes[i])) / 2)
strain += sp.diag(m, m, 0)
stress3d = (E / (1 + nu) * (strain + nu / (1 - 2 * nu)
            * strain.trace() * sp.eye(3))).applyfunc(sp.simplify)
assert all(sp.simplify(stress3d[i, 2]) == 0 for i in range(3))
assert stress3d[0, 1] == 0
assert sp.simplify(stress3d[0, 0] - E / (1 - nu) * in_plane) == 0
assert sp.simplify(stress3d[1, 1] - stress3d[0, 0]) == 0
for i in range(3):
    assert sp.simplify(sum(sp.diff(stress3d[i, j], axes[j])
                           for j in range(3))) == 0

# Large deflection: minimize stretching energy of a parabolic free disc
r, R, h, k, k0 = sp.symbols("r R h k k0", positive=True)
p, q = sp.symbols("p q", real=True)
u = p * r + q * r**3
e_r, e_t = sp.diff(u, r) + (k * r)**2 / 2, u / r
density = E * h / (2 * (1 - nu**2)) * (e_r**2 + e_t**2
                                       + 2 * nu * e_r * e_t)
stretch = sp.integrate(sp.expand(density * 2 * sp.pi * r), (r, 0, R))
best = sp.solve([sp.diff(stretch, p), sp.diff(stretch, q)], [p, q],
                dict=True)[0]
stretch = sp.simplify(stretch.subs(best))
bend = sp.pi * R**2 * E / (1 - nu) * h**3 / 12 * (k**2 - 2 * k * k0)
k0_found = sp.solve(sp.diff(stretch + bend, k), k0)[0]
k0_formula = k * (1 + (1 - nu) * (k * R**2 / (4 * h))**2)
assert sp.simplify(k0_found - k0_formula) == 0

# All stacking orders: energy minimum against the derived formulas
orders = list(permutations(FILMS))
gross_force = sum(abs(s) * t for _, t, s in FILMS.values())
spreads = []
for scale in (1.0, 0.1):
    values = []
    for order in orders:
        stack = [(FILMS[n][0], scale * FILMS[n][1], FILMS[n][2])
                 for n in order]
        ratio = sum(f[1] for f in stack) / H_SUB
        gross = 6 * scale * gross_force / (M_SUB * H_SUB**2)
        flat = curvature_flat(stack)
        grown = curvature_history(stack)[-1]
        assert np.isclose(flat, closed_balance(stack, H_SUB), rtol=1e-8)
        for value, successive in ((flat, False), (grown, True)):
            # first neglected term is first order in the thickness ratio
            assert abs(value - leading(stack)) < 10 * ratio * gross
            # next neglected term is second order in that ratio
            rest = (value - leading(stack)
                    - next_order(stack, H_SUB, successive))
            assert abs(rest) < 30 * ratio**2 * gross
        values.append((flat, grown))
    spreads.append(np.ptp(np.array(values), axis=0) / gross)
assert np.allclose(spreads[1] / spreads[0], 0.1, rtol=0.03)

# Flat reference: exchange of two films, and a pair with zero net stress*h
al, cap = FILMS["Al"], FILMS["cap"]
swap = curvature_flat([al, cap]) - curvature_flat([cap, al])
swap_formula = 12 * al[1] * cap[1] * (cap[2] - al[2]) / (M_SUB * H_SUB**3)
assert np.isclose(swap, swap_formula, rtol=0.02)
balanced_cap = (cap[0], cap[1], -al[2] * al[1] / cap[1])
pair_al_low = curvature_flat([al, balanced_cap])
pair_al_high = curvature_flat([balanced_cap, al])
pair_formula = 6 * al[2] * al[1] * (al[1] + cap[1]) / (M_SUB * H_SUB**3)
assert np.isclose(pair_al_low, -pair_formula, rtol=0.02)
assert np.isclose(pair_al_high, pair_formula, rtol=0.02)

# How much the aluminium stress changes when the whole stack relaxes
device = [FILMS[n] for n in ("barrier", "Al", "cap")]
net_force = sum(s * t for _, t, s in device)
strain0, bend0 = relax(device, H_SUB)
z_al = 0.5 + (device[0][1] + al[1] / 2) / H_SUB
al_change = al[0] * (strain0 - bend0 * z_al)
al_formula = -4 * al[0] * net_force / (M_SUB * H_SUB)
assert np.isclose(al_change, al_formula, rtol=0.01)


def thermal_cycle(stress, rise, steps=3000):
    """Heat and cool an elastic-perfectly plastic film in small steps."""
    step = al[0] * EXPANSION_MISMATCH * rise / steps
    lowest = stress
    for direction in (-1, 1):
        for _ in range(steps):
            stress = float(np.clip(stress + direction * step,
                                   -FLOW_STRESS, FLOW_STRESS))
            lowest = min(lowest, stress)
    return stress, lowest


mild_final, _ = thermal_cycle(al[2], 50.0)
hot_final, hot_lowest = thermal_cycle(al[2], HOT_STEP)
assert np.isclose(mild_final, al[2], rtol=1e-8)
hot_expected = min(FLOW_STRESS, -FLOW_STRESS
                   + al[0] * EXPANSION_MISMATCH * HOT_STEP)
assert np.isclose(hot_final, hot_expected, rtol=1e-3)

# Worked example
K_lead = leading(device)
per_force = 6 / (M_SUB * H_SUB**2)
print(f"wafer: M {M_SUB/GPA:.0f} GPa, thickness {H_SUB/UM:.0f} um")
print(f"wafer: radius {R_WAFER*1e3:.0f} mm, Poisson ratio {NU_SUB:.2f}")
for name, (modulus, t, s) in FILMS.items():
    print(f"{name}: M {modulus/GPA:.0f} GPa, h {t/NM:.0f} nm, "
          f"stress {s/MPA:.0f} MPa")
    print(f"  stress*h {s*t:.1f} N/m, share {per_force*s*t*PER_KM:.4f} 1/km")
print(f"net stress*h: {net_force:.1f} N/m")
print(f"leading-order curvature: {K_lead*PER_KM:.4f} 1/km")
print(f"radius of curvature: {1/K_lead:.1f} m")
print(f"centre-to-edge bow: {K_lead*R_WAFER**2/2/UM:.2f} um")
print("order bottom to top: K flat-reference, K successive (1/km)")
flat_all, grown_all = [], []
for order in orders:
    stack = [FILMS[n] for n in order]
    flat_all.append(curvature_flat(stack))
    grown_all.append(curvature_history(stack)[-1])
    print(f"  {'/'.join(order)}: {flat_all[-1]*PER_KM:.4f}, "
          f"{grown_all[-1]*PER_KM:.4f}")
print(f"spread, flat-reference: {np.ptp(flat_all)*PER_KM:.4f} 1/km")
print(f"spread, successive: {np.ptp(grown_all)*PER_KM:.4f} 1/km")
print(f"spread/leading, successive: {100*np.ptp(grown_all)/K_lead:.3f} %")
for order in (("barrier", "Al", "cap"), ("cap", "Al", "barrier")):
    steps = np.diff(curvature_history([FILMS[n] for n in order]), prepend=0)
    print("steps " + ", ".join(f"{n} {v*PER_KM:.4f}"
                               for n, v in zip(order, steps)) + " 1/km")
print(f"Al stress change on relaxation: {al_change/MPA:.4f} MPa")
print(f"Al stress change, formula: {al_formula/MPA:.4f} MPa")
print(f"Al/cap exchange, energy: {swap*PER_KM:.5f} 1/km")
print(f"Al/cap exchange, formula: {swap_formula*PER_KM:.5f} 1/km")
print(f"balanced cap stress: {balanced_cap[2]/MPA:.0f} MPa")
print(f"balanced pair, Al below: {pair_al_low*PER_KM:.5f} 1/km")
print(f"balanced pair, Al above: {pair_al_high*PER_KM:.5f} 1/km")
print("substrate thickness: small-deflection K/leading, range over orders")
for thickness in (725 * UM, 100 * UM, 10 * UM):
    ratios = [curvature_flat([FILMS[n] for n in o], thickness)
              / leading(device, thickness) for o in orders]
    print(f"  {thickness/UM:.0f} um: {min(ratios):.4f} to {max(ratios):.4f}")
nonlinear = (1 - NU_SUB) * (K_lead * R_WAFER**2 / (4 * H_SUB))**2
drift = per_force * al[0] * EXPANSION_MISMATCH * al[1]
thickness_error = abs(leading(device, H_SUB + UM) - K_lead)
hot_shift = per_force * (hot_final - al[2]) * al[1]
print(f"large-deflection correction, parabolic shape: {100*nonlinear:.4f} %")
print(f"expansion mismatch: {EXPANSION_MISMATCH*1e6:.0f} ppm/K")
print(f"1 K temperature difference, Al only: {drift*PER_KM:.4f} 1/km")
print(f"1 um wafer-thickness error: {thickness_error*PER_KM:.4f} 1/km")
print(f"hot step: {HOT_STEP:.0f} K, Al flow stress {FLOW_STRESS/MPA:.0f} MPa")
print(f"Al stress when hot: {hot_lowest/MPA:.0f} MPa")
print(f"Al stress after cooling: {hot_final/MPA:.0f} MPa")
print(f"curvature shift from yielding: {hot_shift*PER_KM:.4f} 1/km")
print("tests ok")
```

It prints:

```
wafer: M 180 GPa, thickness 725 um
wafer: radius 100 mm, Poisson ratio 0.25
barrier: M 400 GPa, h 100 nm, stress 600 MPa
  stress*h 60.0 N/m, share 3.8050 1/km
Al: M 110 GPa, h 500 nm, stress 100 MPa
  stress*h 50.0 N/m, share 3.1708 1/km
cap: M 250 GPa, h 50 nm, stress -800 MPa
  stress*h -40.0 N/m, share -2.5367 1/km
net stress*h: 70.0 N/m
leading-order curvature: 4.4392 1/km
radius of curvature: 225.3 m
centre-to-edge bow: 22.20 um
order bottom to top: K flat-reference, K successive (1/km)
  barrier/Al/cap: 4.4238, 4.4328
  barrier/cap/Al: 4.4277, 4.4313
  Al/barrier/cap: 4.4281, 4.4347
  Al/cap/barrier: 4.4294, 4.4313
  cap/barrier/Al: 4.4289, 4.4280
  cap/Al/barrier: 4.4333, 4.4298
spread, flat-reference: 0.0095 1/km
spread, successive: 0.0067 1/km
spread/leading, successive: 0.151 %
steps barrier 3.8009, Al 3.1647, cap -2.5327 1/km
steps cap -2.5359, Al 3.1669, barrier 3.7988 1/km
Al stress change on relaxation: -0.2354 MPa
Al stress change, formula: -0.2360 MPa
Al/cap exchange, energy: -0.00393 1/km
Al/cap exchange, formula: -0.00394 1/km
balanced cap stress: -1000 MPa
balanced pair, Al below: -0.00240 1/km
balanced pair, Al above: 0.00240 1/km
substrate thickness: small-deflection K/leading, range over orders
  725 um: 0.9965 to 0.9987
  100 um: 0.9752 to 0.9904
  10 um: 0.7808 to 0.9048
large-deflection correction, parabolic shape: 0.0176 %
expansion mismatch: 20 ppm/K
1 K temperature difference, Al only: 0.0698 1/km
1 um wafer-thickness error: 0.0122 1/km
hot step: 150 K, Al flow stress 150 MPa
Al stress when hot: -150 MPa
Al stress after cooling: 150 MPa
curvature shift from yielding: 1.5854 1/km
tests ok
```
